\section*{Negative differential mobility does not guarantee negative static conductance}

\section{The result and the belief it corrects}

Take a one-dimensional sample that carries electrons only, without diffusion, and whose field at the cathode is held fixed. Its static differential conductance is positive:
\begin{equation}
\frac{dJ}{dV}>0 ,
\end{equation}
even if the electrons slow down with rising field at every point of the sample. This is Shockley's positive-conductance result.

The contrary belief runs as follows. The current density is density times velocity. If the velocity falls when the field rises, a higher voltage must give a smaller current. For a field that is uniform and stays uniform as the voltage changes, this is correct. With electron density equal to the donor density $N$, $J=Nv(V/L)$ and
\begin{equation}
\frac{dV}{dJ}=\frac{L}{Nv'} ,
\label{eq:naive}
\end{equation}
which is negative when $v'=dv/dF<0$. The belief also tempts because (\ref{eq:naive}) works well for a long sample with $v'>0$, as shown below. What it overlooks is that a change of current changes the space charge, and that the cathode decides how the field profile may respond.

\section{Proof}

Electrons enter at the cathode, $x=0$, and leave at the anode, $x=L$. Let $F>0$ be the magnitude of the field that drives them towards $+x$, $n$ their density, and $J>0$ the magnitude of the current density. I use atomic units, in which the elementary charge is 1 and the permittivity is $\varepsilon=\kappa/4\pi$, with $\kappa$ the relative permittivity. In engineering units $N$ becomes the charge density $qN$ wherever it multiplies a velocity or is divided by $\varepsilon$.

The velocity $v(F)$ is a smooth function of the local field. It vanishes at $F=0$, is positive for $F>0$, and stays above some positive value at high field. The donor density $N(x)$ is bounded and may vary in space. There is no generation or recombination. The field component along $+x$ is $-F$ and the charge density is $N-n$, so Gauss's law and the current equation read
\begin{equation}
\frac{dF}{dx}=\frac{n-N}{\varepsilon},\qquad J=nv(F).
\end{equation}
Eliminating $n$ gives
\begin{equation}
\frac{dF}{dx}=\frac{J}{\varepsilon v(F)}-\frac{N(x)}{\varepsilon},
\qquad F(0)=F_c,\qquad V=\int_0^L F\,dx .
\label{eq:profile}
\end{equation}

For each $J>0$ and $F_c>0$ this has one solution across the sample. The field cannot reach zero, because at small $F$ the term $J/(\varepsilon v)$ exceeds $N/\varepsilon$ and drives $F$ upwards. It cannot diverge within a finite length, because $v$ has a positive lower bound away from $F=0$ and the slope is therefore bounded above.

Now change $J$ with $F_c$ fixed, and define $G(x)=\partial F/\partial J$. Differentiating (\ref{eq:profile}), and remembering that $v$ depends on $J$ through $F$, gives
\begin{equation}
\frac{dG}{dx}=\frac{1}{\varepsilon v}-\frac{Jv'}{\varepsilon v^2}\,G,
\qquad G(0)=0 .
\label{eq:G}
\end{equation}
The donor term has dropped out because it does not depend on $J$. Define
\begin{equation}
H(x)=\exp\left[-\int_0^x\frac{Jv'}{\varepsilon v^2}\,dy\right],
\qquad \frac{dH}{dx}=-\frac{Jv'}{\varepsilon v^2}H ,
\end{equation}
and write $G=Hg$. The terms containing $v'$ cancel in (\ref{eq:G}), leaving $H\,dg/dx=1/(\varepsilon v)$ with $g(0)=0$. Hence
\begin{equation}
G(x)=H(x)\int_0^x\frac{ds}{\varepsilon v(F(s))H(s)}>0
\quad (x>0),
\end{equation}
and
\begin{equation}
\frac{dV}{dJ}=\int_0^L G\,dx>0 .
\label{eq:theorem}
\end{equation}
This proves the result. The sign of $v'$ decides whether $H$ grows or decays, but an exponential of a real number is positive in either case.

The mechanism is simple. At the cathode the field, and so the velocity, is fixed; more current therefore needs more electrons. Their added charge raises the field downstream. If $v'<0$, the higher field slows the electrons, their density rises again, and the field rises further. Negative differential mobility amplifies the voltage needed for extra current. It does not reverse its sign.

\section{The uniform state}

The contrast is sharpest where the belief seems safest. Let $N$ be constant and choose $J=Nv(F_c)$. Then (\ref{eq:profile}) gives $F=F_c$ everywhere. Define
\begin{equation}
\omega_c=\frac{Nv'}{\varepsilon},\qquad
\theta=-\frac{\omega_cL}{v},
\end{equation}
with $v$ and $v'$ taken at $F_c$. Since $J=Nv$, the coefficient of $G$ in (\ref{eq:G}) is $-\omega_c/v=\theta/L$, and
\begin{equation}
G=\frac{L}{\varepsilon v\theta}\left(e^{\theta x/L}-1\right).
\end{equation}
Integration over $x$ gives
\begin{equation}
R_0=\frac{dV}{dJ}
=\frac{L^2}{\varepsilon v}\,\frac{e^\theta-1-\theta}{\theta^2}.
\label{eq:R0}
\end{equation}
The numerator is positive for every nonzero real $\theta$, because $e^\theta$ lies above its tangent at zero.

Three limits show what this means. As $\theta\to0$, $R_0\to L^2/(2\varepsilon v)$, the resistance due to injected space charge at constant velocity. For large negative $\theta$, that is, a long sample with $v'>0$, the fraction tends to $1/|\theta|$ and $R_0\to L/(Nv')$: the uniform-field rule is recovered, but slowly, with a relative error of about $1/|\theta|$. For the layer of the next section the error is 9\% at 50 kV/cm and 22\% at 100 kV/cm. For large positive $\theta$ the fraction tends to $e^\theta/\theta^2$. Since $L^2/\theta^2=v^2/\omega_c^2$ does not depend on length, $R_0\to\varepsilon v\,e^\theta/(Nv')^2$, which grows exponentially with $L$. For $v'<0$ the rule thus has the wrong sign at every length, and in a long sample its absolute error in resistance grows exponentially with $L$. This concerns the tangent at the uniform state; the range of current over which the tangent holds shrinks as $L$ grows. With the parameters of the next section and $L=9000$ nm, $R_0\approx8700$ m$\Omega\,$cm$^2$, whereas $\Delta V/\Delta J$ is about 730 for a 1\% rise of current and 88 for a 1\% fall.

\section{A number}

Consider a GaN-like layer with $L=3000$ nm, $N=2\times10^{16}$ cm$^{-3}$, $\kappa=9$ and $F_c=250$ kV/cm. With $r=F/F_s$, the velocity law is
\begin{equation}
v(F)=\frac{\mu F+v_s r^7}{1+6r^{0.8}+r^7},
\end{equation}
where $F_s=200$ kV/cm, $\mu=1000$ cm$^2$/Vs and $v_s=1.5\times10^7$ cm/s. The velocity peaks near 194 kV/cm. At the cathode field, $v=2.485\times10^7$ cm/s and $v'=-68.4$ cm$^2$/Vs.

The uniform state carries $J_0=qNv=79.6$ kA/cm$^2$ at $V=F_cL=75.0$ V. Here $\theta=3.32$, and $L^2/(\varepsilon v)=4.55$ m$\Omega\,$cm$^2$, so
\begin{equation}
R_0=4.55\times\frac{27.65-1-3.32}{3.32^2}
\approx 9.6\ \mathrm{m\Omega\,cm^2},
\end{equation}
or $8.4\times10^{10}$ atomic units. The uniform-field rule (\ref{eq:naive}) gives $-1.4$ m$\Omega\,$cm$^2$. At constant velocity the resistance would be half of 4.55, or 2.3 m$\Omega\,$cm$^2$. With $v$, $\varepsilon$ and $L$ held fixed, the negative mobility has raised the positive resistance about fourfold.

Full solutions of (\ref{eq:profile}) at fixed $F_c$ give the following values. The last column is the current $qNv(V/L)$ that the uniform-field argument assigns to the same voltage.

\begin{center}
\begin{tabular}{ccccc}
$J$ & $V$ & $F(L)$ & $dV/dJ$ & $qNv(V/L)$\\
kA/cm$^2$ & V & kV/cm & m$\Omega\,$cm$^2$ & kA/cm$^2$\\
\hline
55.7 & 31.9 & 54 & 0.87 & 73.7\\
71.7 & 50.4 & 108 & 1.6 & 84.8\\
79.6 & 75.0 & 250 & 9.6 & 79.6\\
81.2 & 97.3 & 546 & 14.1 & 62.5\\
83.6 & 124.6 & 760 & 9.4 & 52.4
\end{tabular}
\end{center}

In the last three rows every point of the sample has $v'<0$. From the third row to the fifth the voltage rises by 66\% and the current by 5\%, whereas the uniform-field estimate falls by about a third. The true curve nearly saturates, but it does not turn down. The differential resistance is larger in the fourth row than in the third and smaller again in the fifth, but it stays positive throughout.

\section{What the cathode must do to reverse the sign}

Suppose that the cathode field depends on current. The total derivative $dF/dJ$ still obeys the differential equation in (\ref{eq:G}), but now starts from $dF_c/dJ$ instead of zero. Since $H$ solves the equation without its source term and $H(0)=1$,
\begin{equation}
\frac{dV}{dJ}=\int_0^L G\,dx+\frac{dF_c}{dJ}\int_0^L H\,dx .
\label{eq:cathode}
\end{equation}
A cathode field that rises with current preserves the positive sign. A negative resistance requires
\begin{equation}
\frac{dF_c}{dJ}<-\frac{\int_0^L G\,dx}{\int_0^L H\,dx}.
\end{equation}

The uniform-field argument meets this condition without saying so. To stay uniform, the sample must satisfy $J=Nv(F_c)$ at every current, hence $dF_c/dJ=1/(Nv')$. In the uniform state $H=e^{\theta x/L}$ and $G=(1-H)/(Nv')$, so $G+H/(Nv')=1/(Nv')$, and (\ref{eq:cathode}) returns $L/(Nv')$. The two results describe different contacts.

In the example the critical slope is $-4.00\ \Omega\,$cm, and the neutral cathode has $-4.56\ \Omega\,$cm. For a 1\% increase of current, 0.796 kA/cm$^2$, the latter lowers the cathode field by $0.796\times4.56\approx3.6$ kV/cm. This linear estimate is 1.5\% of $F_c$ for 1\% of current: $d\ln F_c/d\ln J=-1.45$, against $-1.27$ at the critical slope. The sample amplifies a cathode shift, $\int_0^L H\,dx\approx8L$, but it amplifies $G$ as well. At constant velocity the critical slope would be $-L/(2\varepsilon v)=-7.6\ \Omega\,$cm, so the amplification lowers the threshold by less than a factor of two. ``Fixed'' must be judged against the critical slope: here the sign reverses only if the cathode field falls, in relative terms, somewhat faster than the current rises.

\section{Positive static conductance is not stability}

The theorem compares steady states. For time-dependent fields the conserved total current is $J=nv+\varepsilon\,\partial F/\partial t$, with $n=N+\varepsilon\,\partial F/\partial x$. Linearizing about the uniform state, with time factor $e^{i\omega t}$, gives
\begin{equation}
\delta J=Nv'\,\delta F+\varepsilon v\frac{d\,\delta F}{dx}
+i\omega\varepsilon\,\delta F .
\end{equation}
This is the static equation with $\omega_c$ replaced by $\omega_c+i\omega$. With $\delta F(0)=0$ and $s=(\omega_c+i\omega)L/v$, the same integration yields the impedance of unit area,
\begin{equation}
Z(\omega)=\frac{L^2}{\varepsilon v}\,\frac{e^{-s}+s-1}{s^2}.
\label{eq:Z}
\end{equation}
At $\omega=0$, $s=-\theta$ and $Z=R_0>0$. At finite frequency $s$ is complex and the tangent argument no longer applies. In the example $\mathrm{Re}\,Z$ is first negative from about 38 to 93 GHz and reaches $-4.0$ m$\Omega\,$cm$^2$ near 61 GHz; weaker negative bands follow, the next from about 136 to 181 GHz, none below $-0.9$ m$\Omega\,$cm$^2$. The sample can deliver power at these frequencies although its static resistance is positive, provided that the circuit keeps the state steady. A fixed voltage does not, as shown next; a purely resistive load in series must exceed about 3.4 m$\Omega\,$cm$^2$, the magnitude of the real negative value that $Z$ takes near 71 GHz.

At fixed voltage a free disturbance has $\int_0^L\delta F\,dx=0$ with $\delta J\ne0$, so $Z=0$. Let it vary as $e^{pt}$, replace $i\omega$ by $p$, and set $u=-s$. Then
\begin{equation}
e^u=1+u,\quad u\ne0,\qquad p=-\omega_c-\frac{v}{L}u .
\end{equation}
The nonzero roots with the smallest real part are $u\approx2.09\pm7.46i$. For $v'<0$ the growth rate is therefore
\begin{equation}
\mathrm{Re}\,p=\frac{v}{L}\left(\theta-2.09\right).
\end{equation}
With $\theta=3.32$ it is 102 ns$^{-1}$: a small disturbance grows by a factor $e$ in about 10 ps. The state at $J_0$ has positive static conductance and is unstable at fixed voltage. At fixed total current, by contrast, $\delta J=0$; a small disturbance grows as it drifts but leaves after the transit time $L/v$. The theorem makes no statement about the average current of a sample that oscillates.

\section{How much diffusion the result tolerates}

With a constant diffusion coefficient $D$, the current is $J=nv-D\,dn/dx$. About the uniform state, $\delta n=\varepsilon\,d\,\delta F/dx$, and division by $\varepsilon\,\delta J$ gives
\begin{equation}
DG''-vG'-\omega_cG=-\frac1\varepsilon,\qquad G(0)=0,\quad G'(L)=0 .
\end{equation}
The second condition keeps the anode neutral. Let $\omega_c<0$ and suppose $4D|\omega_c|\le v^2$. Then
\begin{equation}
k=\frac{v-\rho}{2D},\qquad \rho=\sqrt{v^2-4D|\omega_c|},
\end{equation}
is real and positive and satisfies $Dk^2-vk-\omega_c=0$. Substituting $G=e^{kx}y$ leaves
\begin{equation}
Dy''-\rho y'=-\frac{e^{-kx}}{\varepsilon},
\quad y(0)=0,\quad y'(L)+ky(L)=0 .
\end{equation}
Multiplication by $e^{-\rho x/D}/D$ shows that $e^{-\rho x/D}y'$ decreases with $x$, so $y'$ can change sign only from positive to negative. If $y'(0)\le0$, both $y(L)$ and $y'(L)$ would be negative, against the anode condition. Thus $y$ first rises. If it returned to zero or below by $x=L$, then $y'(L)<0$ and $y(L)\le0$, again a contradiction. Hence $y>0$, $G>0$, and the resistance is positive.

The condition is sufficient, and its limit in the example is $D=561$ cm$^2$/s. A rough value of 50 cm$^2$/s changes $R_0$ from 9.6 to 10.3 m$\Omega\,$cm$^2$, an increase of 7\%. This holds for constant $D$. If $D$ depends on field and the diffusion flux is $-d(Dn)/dx$, the coefficient $v$ of $G'$ becomes $v-N(dD/dF)/\varepsilon$, and the result is about 11.3 m$\Omega\,$cm$^2$ for $d\ln D/d\ln F=+1$ and 9.35 for $-1$. The short-wavelength quantities are more sensitive than $R_0$: a constant $D$ of 50 cm$^2$/s lowers the growth rate at fixed voltage from 102 to about 74 ns$^{-1}$ and the depth of the second negative band from $-0.9$ to about $-0.4$ m$\Omega\,$cm$^2$, while the first minimum stays near $-3.9$. At a constant $D$ of 1123 cm$^2$/s, more than twenty times the rough value, the equation for constant $D$ gives $-11.5$ m$\Omega\,$cm$^2$. The sign changes through a pole near 700 cm$^2$/s and returns to positive through a second pole near 6460 cm$^2$/s; between the poles the uniform state is unstable even at fixed current. These values depend on the anode condition: with $G(L)=0$ the poles lie near 850 and 1660 cm$^2$/s. Diffusion in such a window can defeat the theorem in this model.

\section{The model beside a real device}

The layer parameters are rough values for GaN, but a cathode field of 250 kV/cm is not typical of a good ohmic contact; it supposes a barrier that limits injection, and the negative-mobility branch of the velocity law is assumed, not fitted to measurement. If the emission of the barrier rises with field, $dF_c/dJ>0$ and the sign is safe, but the field is then fixed only when the emission rises very steeply. Thermionic emission with image-force lowering at 300 K gives $d\ln F_c/d\ln J\approx0.8$ and, by (\ref{eq:cathode}), about 16 instead of 9.6 m$\Omega\,$cm$^2$. The barrier that passes $J_0$ is only about 0.15 eV high before lowering (for a rough mass of 0.2 electron masses), so tunnelling is not negligible; a WKB estimate that includes it, with a Fermi supply of electrons and the barrier refitted to about 0.17 eV so as to pass $J_0$, gives about 0.46 and 13 m$\Omega\,$cm$^2$. The isothermal assumption holds only for a short time. At $J_0$ the dissipated power heats the layer (rough heat capacity 3 J/cm$^3$K) by about 6.6 K per nanosecond if no heat escapes. With a rough velocity loss of 0.1\% per kelvin and $F_c$ held fixed, the current falls by 0.7\% in 1 ns, and the current at 124.6 V drops to the cold value $J_0$ in about 6 ns. The state at 75 V heats too, however: at equal times, with local adiabatic heating, the 5\% rise shrinks only to about 4\% after 5 ns and 2\% after 20 ns. Heating flattens the curve further and can turn it down, a thermal effect outside the theorem. In this estimate the rise changes sign between 30 and 40 ns. With heat conduction (a rough 1.3 W/cmK) it changes sign near 20 ns if the ends are insulated, and it is still about 1\% at 40 ns if they are held at ambient temperature. These late values are crude: at 20 ns and 124.6 V the adiabatic anode is already some 400 K hotter, beyond the range of a linear velocity loss. All these heating estimates keep $F_c$ fixed, which a warming barrier does not do: its emission rises by about 1.6\% per kelvin, some sixteen times the velocity loss. In a linear estimate from (\ref{eq:cathode}), the current at 75 V rises instead of falling once the emitter warms by more than about a sixth of the temperature rise of the layer. The state at $J_0$ is also unstable at fixed voltage, and the stability of the rows above it is not examined here, so a voltage-biased measurement need not follow the static table. The largest field in the table is about a quarter of a rough breakdown field of 3 MV/cm. A velocity response time of 0.3 ps corresponds to 75 nm of drift and to $\omega\tau\approx0.12$ at 61 GHz. The length to compare is the growth length $L/\theta\approx900$ nm, which enters an exponent: a single relaxation time of this size, with the velocity relaxing towards $v(F)$ along the drift path, lowers $R_0$ from 9.6 to about 7.9 m$\Omega\,$cm$^2$, moves the minimum of $\mathrm{Re}\,Z$ from $-4.0$ to about $-3.0$ m$\Omega\,$cm$^2$, and lowers the growth rate from 102 to about 82 ns$^{-1}$. These shifts of 18 to 25\% belong to this model, with electrons entering at $v(F_c)$. If instead the mobility $v/F$ lags by 0.3 ps while the field acts at once, as in energy relaxation, the three values become about 6.2, $-2.1$ and 58; with $D=50$ cm$^2$/s added, the growth rate falls to about 56 ns$^{-1}$ in the first model and 34 in the second. If electrons enter at a thermal velocity of 0.6 to $1.2\times10^7$ cm/s, the state at $J_0$ is no longer uniform, and 75 V is reached at a current 4 to 6\% below $J_0$. The signs of the three values survive in both relaxation models, but the sizes are uncertain by up to a factor of two or three.

\section*{Computed values}
\begin{verbatim}
length: 3000 nm; donors: 2.00e+16 cm^-3
relative permittivity: 9.0
low-field mobility: 1000 cm2/Vs
saturation velocity: 1.50e+07 cm/s
velocity-law field scale: 200 kV/cm
velocity-law constants: factor 6, powers 0.8 and 7
cathode field: 250 kV/cm
peak-velocity field: 194.4 kV/cm
peak velocity: 2.690e+07 cm/s
velocity at cathode: 2.485e+07 cm/s
differential mobility at cathode: -68.37 cm2/Vs
uniform-state current J0: 79.614 kA/cm2
J/J0 | J kA/cm2 | V volt | anode kV/cm | dV/dJ mohm cm2 | naive J
0.70 | 55.730 | 31.895 | 54.20 | 0.8718 | 73.686
0.90 | 71.652 | 50.408 | 108.44 | 1.6271 | 84.823
1.00 | 79.614 | 75.000 | 250.00 | 9.6238 | 79.614
1.02 | 81.206 | 97.331 | 546.00 | 14.0761 | 62.454
1.05 | 83.594 | 124.556 | 759.82 | 9.4051 | 52.365
fixed-cathode resistance at J0: 9.6238 mohm cm2
same resistance: 8.3654e+10 atomic units
uniform-rule resistance: -1.3694 mohm cm2
critical cathode slope: -3.9959 ohm cm
neutral-cathode slope: -4.5645 ohm cm
space-charge growth exponent: 3.3196
instability threshold exponent: 2.0888
constant-voltage growth rate: 101.931 ns^-1
growth rate from time steps: 101.929 ns^-1
first negative-resistance band: 37.85 to 93.24 GHz
lowest-resistance frequency: 61.40 GHz
Re Z there: -3.9737 mohm cm2
Re Z from simulation: -3.9738 mohm cm2
rough diffusion constant: 50 cm2/s
resistance with it: 10.2638 mohm cm2
change by diffusion: 6.65 percent
diffusion positivity bound: 561.3 cm2/s
large-diffusion test: 1122.7 cm2/s
resistance in that test: -11.5405 mohm cm2
rough breakdown field: 3.0 MV/cm
largest table field / breakdown: 0.253
rough gap: 3.4 eV; tunnel mass: 0.18 electron masses
interband tunnelling exponent: 140.9
rough heat capacity: 3.0 J/cm3K
adiabatic heating at J0: 6.63 K in 1 ns
rough velocity loss: 0.1 percent/K
current loss in 1 ns: 0.66 percent
rough velocity response time: 0.3 ps
response distance: 74.5 nm
omega times response time: 0.116
temperature: 300 K; band mass: 0.20 electron masses
donors / band density of states: 0.0089
\end{verbatim}
